\section*{Thermal rectification at small temperature bias}

A device joins two heat baths at temperatures $T_L$ and $T_R$. Its steady heat current $J(T_L,T_R)$ is positive from left to right. Swapping the baths reverses the current and may change its size. The problem asks how this asymmetry behaves as the two temperatures approach each other.

Let $T$ be the mean temperature and $\Delta>0$ the bias. The rectification ratio compares the two arrangements at the same $T$ and $\Delta$:
\begin{equation}
R(\Delta)=\frac{J(T+\Delta/2,\;T-\Delta/2)}{|J(T-\Delta/2,\;T+\Delta/2)|}.
\label{ratio}
\end{equation}

Three assumptions are made.
\begin{itemize}
\item The device is passive and has no third bath, so $J(T,T)=0$ for every $T$.
\item $J$ has continuous derivatives up to fourth order near equal temperatures.
\item The linear conductance $G=\partial J/\partial T_L$, taken at $T_L=T_R=T$, is positive.
\end{itemize}
Subscripts $L$ and $R$ on $J$ denote derivatives with respect to $T_L$ and $T_R$, evaluated at equal temperatures.

\section*{(a) Odd and even parts of the current}

\textbf{Question.} Express $R$ through the parts of the current that are odd and even in the bias, and expand it to second order in $\Delta$.

\textbf{Solution.} At fixed $T$ write $J(\Delta)=J(T+\Delta/2,T-\Delta/2)$. Swapping the baths changes $\Delta$ into $-\Delta$. Split the current as $J(\Delta)=J_o(\Delta)+J_e(\Delta)$, with $J_o$ odd and $J_e$ even. Then $J(-\Delta)=-J_o+J_e$. Since $G>0$, this is negative for small positive $\Delta$, and its magnitude is $J_o-J_e$. Hence
\begin{equation}
R=\frac{J_o+J_e}{J_o-J_e}=\frac{1+\varepsilon}{1-\varepsilon},
\qquad \varepsilon=\frac{J_e}{J_o}.
\label{eps}
\end{equation}
The Taylor series has no constant term, because $J(T,T)=0$:
\begin{equation}
J(\Delta)=G\Delta+J_2\Delta^2+J_3\Delta^3+O(\Delta^4).
\end{equation}
That the linear coefficient is $G$ is shown in (b). The odd part is $G\Delta[1+O(\Delta^2)]$ and the even part is $J_2\Delta^2+O(\Delta^4)$, so
\begin{equation}
\varepsilon=\frac{J_2}{G}\,\Delta+O(\Delta^3).
\end{equation}
Now use $(1+\varepsilon)/(1-\varepsilon)=1+2\varepsilon+2\varepsilon^2+O(\varepsilon^3)$ and define $c=2J_2/G$. The term $2\varepsilon^2$ equals $2(c\Delta/2)^2=c^2\Delta^2/2$, and therefore
\begin{equation}
R-1=c\,\Delta+\tfrac12c^2\Delta^2+O(\Delta^3).
\label{main}
\end{equation}
The departure from one vanishes linearly if $c\neq0$ and faster if $c=0$. The reason is that the linear response $G\Delta$ is the same in both directions, while the asymmetry starts with a current of order $\Delta^2$.

\section*{(b) The coefficient as a mixed derivative}

\textbf{Question.} Express $c$ through derivatives of $J(T_L,T_R)$. What kind of current gives $c=0$?

\textbf{Solution.} Expand $J(T+\Delta/2,T-\Delta/2)$ in both arguments:
\begin{equation}
J(\Delta)=\frac{\Delta}{2}(J_L-J_R)+\frac{\Delta^2}{8}(J_{LL}-2J_{LR}+J_{RR})+O(\Delta^3).
\end{equation}
The condition $J(T,T)=0$ holds for every $T$, so it may be differentiated along the line of equal temperatures. The first and second derivatives give
\begin{equation}
J_L+J_R=0,\qquad J_{LL}+2J_{LR}+J_{RR}=0.
\end{equation}
The first makes the linear coefficient $(J_L-J_R)/2=J_L=G$. The second gives $J_{LL}+J_{RR}=-2J_{LR}$, so that $J_2=-4J_{LR}/8=-J_{LR}/2$ and
\begin{equation}
c=\frac{2J_2}{G}=-\frac{J_{LR}}{G}.
\label{mixed}
\end{equation}
Rectification at first order thus requires that the response to one bath temperature depend on the other. A separable current $J=f(T_L)-f(T_R)$ has $J_{LR}=0$. It changes only its sign when the baths are swapped, so its ratio is one at every bias. A conductance that varies with temperature is therefore not enough for rectification.

\section*{(c) The next order, and what is held fixed}

\textbf{Question.} If $c=0$, at what order can the departure first appear? Does the answer change if the cold temperature is held fixed instead of the mean?

\textbf{Solution.} Continue $R$ to negative bias by $R(\Delta)=-J(\Delta)/J(-\Delta)$. Then $R(\Delta)R(-\Delta)=1$, so $\ln R$ is odd in $\Delta$:
\begin{equation}
\ln R=c\,\Delta+O(\Delta^3).
\label{log}
\end{equation}
This is why the second-order term in \eqref{main} contains no new constant. If $c=0$ at the chosen mean temperature, the departure is of order $\Delta^3$ or smaller.

With the cold bath fixed at $T_c$, the mean is $T_c+\Delta/2$ and moves with the bias. Inserting $c(T_c+\Delta/2)=c(T_c)+c'(T_c)\Delta/2+O(\Delta^2)$ in \eqref{main} gives
\begin{equation}
R-1=c(T_c)\,\Delta+\tfrac12\left[c'(T_c)+c(T_c)^2\right]\Delta^2+O(\Delta^3).
\label{cold}
\end{equation}
The linear coefficient is the same function, now taken at $T_c$. A quadratic term can survive when $c(T_c)=0$.

\section*{(d) Layers that obey Fourier's law}

\textbf{Question.} Heat flows along $x$ through a stack whose conductivity $k(x,T)$ depends on position and temperature. Find $c$, first in general and then for two layers. From here on $J$ is a current per unit area.

\textbf{Solution.} Let $\theta$ be the local temperature minus $T$. To first order $k=k_0(x)[1+\beta(x)\theta]$, with $k_0$ and $\beta=\partial\ln k/\partial T$ taken at $T$. Measure position by the fraction of thermal resistance counted from the left:
\begin{equation}
d\rho=\frac{dx}{k_0(x)\,\mathcal R},\qquad \mathcal R=\int\frac{dx}{k_0(x)},\qquad 0\le\rho\le1.
\end{equation}
Fourier's law $J=-k\,dT/dx$ becomes $J\mathcal R=-(1+\beta\theta)\,d\theta/d\rho$. In the steady state $J$ is uniform. Integration from $\rho=0$, where $\theta=\Delta/2$, to $\rho=1$, where $\theta=-\Delta/2$, gives
\begin{equation}
J\mathcal R=\Delta-\int_0^1\beta\,\theta\,\frac{d\theta}{d\rho}\,d\rho+O(\Delta^3).
\end{equation}
The integral is already of second order, so the lowest-order profile suffices in it. That profile is linear in $\rho$: $\theta=\Delta(\tfrac12-\rho)$ and $d\theta/d\rho=-\Delta$. Hence
\begin{equation}
J=\frac{\Delta}{\mathcal R}\left[1+\Delta\int_0^1\beta(\rho)\left(\tfrac12-\rho\right)d\rho\right]+O(\Delta^3).
\end{equation}
Comparison with (a) gives $G=1/\mathcal R$ and
\begin{equation}
c=2\int_0^1\beta(\rho)\left(\tfrac12-\rho\right)d\rho .
\label{moment}
\end{equation}

For two layers let the left one hold the fraction $w$ of the resistance. Then $\int_0^w(\tfrac12-\rho)\,d\rho=w(1-w)/2$. The integral over the whole stack is zero, so the right layer contributes the opposite value, and
\begin{equation}
c=w(1-w)(\beta_1-\beta_2).
\label{two}
\end{equation}
At given $\beta_1$ and $\beta_2$ the magnitude is largest for matched resistances, $w=\tfrac12$, where it is $|\beta_1-\beta_2|/4$. If one layer carries nearly all the resistance, $c$ tends to zero, because the other layer hardly affects the current.

One case can be settled at any bias. If $k(x,T)=a(x)b(T)$, Fourier's law gives $J\int dx/a=\int_{T_R}^{T_L}b\,dT$. The right side changes only its sign under the swap, so $R=1$. Unequal layers with a common temperature dependence do not rectify, provided they are in perfect contact and the bath temperatures are those of the outer faces. An interface or contact resistance with a different temperature dependence acts as a further layer in \eqref{moment} and can make $c$ nonzero.

\section*{(e) Silicon on silica}

\textbf{Question.} A 100~$\mu$m silicon layer on the left is joined to 1~$\mu$m of silica on the right. Take $k=148$ and 1.4~W/(m\,K) at 300~K, varying as $T^{-1.3}$ and $T^{0.3}$. Find $R$ near 300~K and the bias at which the two currents differ by ten percent. Which omissions matter?

\textbf{Solution.} The resistances are
\begin{align}
r_1&=\frac{100\times10^{-6}}{148}=6.757\times10^{-7}\ \mathrm{m^2\,K/W},\\
r_2&=\frac{1\times10^{-6}}{1.4}=7.143\times10^{-7}\ \mathrm{m^2\,K/W}.
\end{align}
They give $w=0.4861$ and $G=1/(r_1+r_2)=7.194\times10^5$~W/(m$^2$\,K). For a power law $T^n$, $\beta=n/T$, so $\beta_1=-4.333\times10^{-3}$ and $\beta_2=1.000\times10^{-3}$~K$^{-1}$. From \eqref{two},
\begin{equation}
c=0.4861\times0.5139\times(-5.333\times10^{-3})=-1.332\times10^{-3}\ \mathrm{K^{-1}}.
\end{equation}
The sign is negative because the forward direction puts silicon on the hot side and silica on the cold side, where each conducts less well.

The full nonlinear current follows from Fourier's law in each layer. If its faces are at $T_a>T_b$, then with $T_0=300$~K
\begin{equation}
|J|\,r_i=\int_{T_b}^{T_a}\left(\frac{T'}{T_0}\right)^{n_i}dT'.
\end{equation}
The two layer equations fix $J$ and the junction temperature. The results at a mean of 300~K are:
\begin{center}
\begin{tabular}{ccccc}
$\Delta$ (K) & forward (W/cm$^2$) & reverse (W/cm$^2$) & $R-1$ & $c\Delta$\\
5 & 358.5 & 360.9 & $-0.0066$ & $-0.0067$\\
10 & 714.7 & 724.3 & $-0.0132$ & $-0.0133$\\
20 & 1420 & 1458 & $-0.0263$ & $-0.0266$\\
40 & 2804 & 2958 & $-0.0520$ & $-0.0533$\\
80 & 5470 & 6088 & $-0.1016$ & $-0.1066$
\end{tabular}
\end{center}
At 80~K the linear law overstates the departure by about 5\% of its value. The second-order term $c^2\Delta^2/2=0.0057$ brings the estimate to $-0.1009$, within 1\% of the nonlinear result.

The junction temperature also departs from the lowest-order profile. With baths at 320 and 280~K the lowest-order profile gives $320-0.4861\times40=300.56$~K, while the nonlinear solution gives 300.23~K. The hot silicon has lost more conductivity than the cold silica, so it takes a larger share of the temperature drop. This shift is not itself a measure of rectification: two layers with a common temperature dependence show one too, yet by (d) they have $R=1$.

A reverse current ten percent above the forward one requires $-\ln R=\ln1.1$. By \eqref{log} this happens near $\Delta=0.0953/(1.332\times10^{-3})=71.5$~K. The nonlinear equations give 71.3~K.

The conductivities and exponents are chosen inputs, roughly typical of bulk silicon and silica; the third figure of 148 does not claim measured accuracy. The heat fluxes are large: an ordinary processor chip averages very roughly 100~W/cm$^2$, which here corresponds to a bias of 1.4~K and a departure of only 0.2\%. The assumption most easily broken is that the bath temperatures are those of the outer faces. Suppose they are read behind solder joints of $5\times10^{-7}$~m$^2$\,K/W at each end (25~$\mu$m at 50~W/(m\,K)), with temperature-independent resistance. Equation \eqref{moment} then gives $c=-4.5\times10^{-4}$~K$^{-1}$, a reduction of 66\%. The joints lower both the share of the bias across the active layers and the share of the resistance that can respond to it. Unequal joints also rectify on their own: the silicon layer alone, with one such joint on its left, has $c=+1.06\times10^{-3}$~K$^{-1}$ by \eqref{two}.

At a bias of 10~K the other omissions are smaller for these inputs:
\begin{itemize}
\item A silicon exponent of $-1.4$ instead of $-1.3$ raises $|c|$ by 6.3\%.
\item A rough interface resistance of $5\times10^{-9}$~m$^2$\,K/W changes $c$ by 0.01\%.
\item A phonon free path of 1~$\mu$m, taken as a rough single value, adds 1.3\% to the silicon resistance. If the path does not vary with temperature, $c$ changes by only 0.03\%, because $w(1-w)$ is nearly stationary at $w=\tfrac12$. If the path instead falls with temperature as the conductivity does, the added resistance is constant and $|c|$ drops by about 1\%. This drop grows nearly in proportion to the path, to 5\% for 5~$\mu$m, and real silicon has a broad spread of free paths.
\item Take a column 100~$\mu$m square, with surroundings at the mean temperature. Assume that the whole side surface differs from them by $\Delta/2$, which overstates the temperature difference. Side losses are then $1.7\times10^{-5}$ of the through heat in vacuum, for a black surface. In air they are roughly $1.5\times10^{-3}$, for an assumed transfer coefficient of 520~W/(m$^2$\,K); the true value depends on what surrounds the column. This overestimate in air is about a tenth of $|R-1|$ at 10~K; with the actual temperature profile along the column the loss is about half as large, $7\times10^{-4}$. A loss proportional to the bias cancels from $R$ if the current is read at the same end in both arrangements. If it is read at the hot end each time, the loss imitates rectification and does not vanish at small bias.
\item Radiation inside the silicon is estimated at no more than about $5\times10^{-5}$ of the conduction there, the value for black faces and a transparent layer.
\end{itemize}

\section*{(f) A stack with no linear term}

\textbf{Question.} Three layers hold the resistance fractions 0.2, 0.3 and 0.5 at 300~K, and their conductivities vary as $T^{-0.9}$, $T^{1.6}$ and $T^0$. How does $R-1$ grow with bias?

\textbf{Solution.} A layer of fraction $w_i$ that starts at $\rho=s_i$ contributes $2\beta_iw_i(\tfrac12-s_i-\tfrac12w_i)$ to \eqref{moment}. Here
\begin{equation}
c=\frac{2}{300\ \mathrm K}\left[-0.9\times0.2\times0.4+1.6\times0.3\times0.15+0\right]=0,
\end{equation}
since both products equal 0.072. By (c), at fixed mean the departure should be cubic. The nonlinear currents give $R-1=1.147\times10^{-7}$ at 6~K and $9.177\times10^{-7}$ at 12~K. The growth factor is 8.000, as a cubic law requires.

With the cold bath held at 300~K, doubling the bias from 0.5 to 1~K multiplies $R-1$ by 3.994, close to the factor 4 of a quadratic law. This is the $c'$ term of \eqref{cold}: the resistance fractions shift with temperature, so the balance that makes $c$ vanish at 300~K is lost when the mean moves.

\section*{(g) A junction without Fourier's law}

\textbf{Question.} A two-level system of energy $E$ exchanges quanta with two bosonic baths at temperature-independent rates $\Gamma_L$ and $\Gamma_R$. The coupling is weak enough for rate equations. Find $c$.

\textbf{Solution.} Let $n_i=1/(e^{E/k_BT_i}-1)$, and let $p_0$ and $p_1$ be the populations of the lower and upper level. Balance of upward and downward transitions gives
\begin{align}
p_1&=\frac{\Gamma_Ln_L+\Gamma_Rn_R}{D},\qquad p_0=1-p_1,\\
D&=\Gamma_L(1+2n_L)+\Gamma_R(1+2n_R).
\end{align}
The heat current from the left bath is $J=E\Gamma_L[n_Lp_0-(1+n_L)p_1]$. On inserting the populations, the terms in $\Gamma_L n_L(1+n_L)$ cancel and
\begin{equation}
J=E\,\Gamma_L\Gamma_R\,\frac{n_L-n_R}{D}.
\end{equation}
The numerator is separable, but $D$ contains both temperatures. With $n'=dn/dT$, differentiation at equal temperatures gives
\begin{equation}
G=E\Gamma_L\Gamma_R\frac{n'}{D},\qquad
J_{LR}=E\Gamma_L\Gamma_R\,\frac{n'(D_L-D_R)}{D^2},
\end{equation}
where $D_L=2\Gamma_Ln'$ and $D_R=2\Gamma_Rn'$. Equation \eqref{mixed} then yields
\begin{equation}
c=\frac{D_R-D_L}{D}=\frac{\Gamma_R-\Gamma_L}{\Gamma_R+\Gamma_L}\,\frac{2n'}{1+2n}.
\end{equation}
Let $x=E/k_BT$. Then $n'=(x/T)\,n(n+1)$, $n(n+1)=1/[4\sinh^2(x/2)]$ and $1+2n=\coth(x/2)$, so that
\begin{equation}
c=\frac{\Gamma_R-\Gamma_L}{\Gamma_R+\Gamma_L}\,\frac{x}{T\sinh x}.
\end{equation}
For $x\ll1$ the last factor tends to $1/T$. For $x\gg1$ it is exponentially small: the upper level is almost empty, $D$ is nearly constant, and the current becomes separable.

For $E=25$~meV, $T=300$~K and $\Gamma_L:\Gamma_R=1:4$, $x=0.967$ and $c=1.7192\times10^{-3}$~K$^{-1}$. Currents from the numerically solved rate equations give $R-1=1.7207\times10^{-3}$ at 1~K. The difference, $1.5\times10^{-6}$, is the second-order term $c^2\Delta^2/2$.

\section*{(h) Where the conclusion fails}

\textbf{Question.} Can a passive device keep $R\neq1$ as $\Delta\to0$? Is heating and then cooling one terminal a valid test of rectification?

\textbf{Solution.} The smoothness of $J$ is needed. Take two layers of unit thickness in scaled units. The left one has $k=1$. The right one has $k=1$ below the mean temperature and $k=3$ above it, an idealized phase transition. Let $\theta_j$ be the junction temperature relative to the mean.

With the left side hot, $\theta_j=0$: the right layer lies wholly below the step, and both layers carry $\Delta/2$. With the right side hot, assume $\theta_j>0$. Equal currents require
\begin{equation}
\theta_j+\frac{\Delta}{2}=3\left(\frac{\Delta}{2}-\theta_j\right)
\quad\Longrightarrow\quad \theta_j=\frac{\Delta}{4},\qquad |J|=\frac{3\Delta}{4}.
\end{equation}
The assumption is confirmed, and $R=(1/2)/(3/4)=2/3$ at every bias. The current has different slopes on the two sides of $\Delta=0$, so the expansion in (a) does not exist.

A finite transition width $\delta$ restores it. Let the right layer have $k=2+\tanh(\theta/\delta)$. At the mean temperature its resistance is $1/2$, so $w=2/3$, and $\beta_2=1/(2\delta)$. Equation \eqref{two} gives
\begin{equation}
c=-\frac23\times\frac13\times\frac1{2\delta}=-\frac1{9\delta}.
\end{equation}
For $\delta=1$~K the computed ratios are 0.670 at 100~K, 0.899 at 1~K and 0.9989 at 0.01~K. The linear law holds for $\Delta\ll\delta$, while a bias far above $\delta$ sees the step as sharp. In this model a narrow transition gives strong rectification at small bias, provided that the mean temperature lies near the transition, within about $\delta$ or a fraction of the bias.

Passivity matters too. If a pump adds a constant current $J_0>0$ to $G\Delta$, then $R=(J_0+G\Delta)/|J_0-G\Delta|$. This diverges at $\Delta=J_0/G$, and below that bias both currents flow the same way, so $R$ no longer measures rectification.

Heating and then cooling one terminal is not a swap. Keep one face of a uniform slab at $T$ and put the other at $T\pm\delta T$. Integrating $k=k_0(1+\beta\theta)$ gives magnitudes proportional to $\delta T(1\pm\beta\,\delta T/2)$, whose ratio is $1+\beta\,\delta T$ to first order. For the silicon of (e) with $\delta T=10$~K this is 0.957, and the power law gives 0.958. Yet by (d) a uniform slab has $R=1$. The apparent effect comes from comparing currents at two different mean temperatures. It is also linear in the bias, so its scaling alone cannot tell it from true rectification; exchanging the two bath temperatures can, provided the current is read at the same end both times when side losses are present, as noted in (e).

\section*{Computed values}
\begin{verbatim}
Si: 100 um, k = 148 W/(m K), exponent -1.3
SiO2: 1 um, k = 1.4 W/(m K), exponent 0.3
mean temperature = 300 K
Si resistance = 6.7568e-07 m^2 K/W
SiO2 resistance = 7.1429e-07 m^2 K/W
Si resistance fraction w = 0.4861
beta Si = -4.3333e-03 1/K, SiO2 = 1.0000e-03 1/K
conductance G = 7.1944e+05 W/(m^2 K)
coefficient c = -1.3323e-03 1/K
bias K | forward, reverse W/cm^2 | R | R-1 | c*bias
5 | 358.53, 360.93 | 0.99336 | -0.00664 | -0.00666
10 | 714.70, 724.28 | 0.98676 | -0.01324 | -0.01332
20 | 1420.07, 1458.43 | 0.97370 | -0.02630 | -0.02665
40 | 2803.84, 2957.51 | 0.94804 | -0.05196 | -0.05329
80 | 5469.67, 6088.07 | 0.89843 | -0.10157 | -0.10658
junction temperature, 320/280 K = 300.23 K
bias for reverse/forward = 1.1: 71.3 K
linear-law estimate of that bias: 71.5 K
(R-1)/bias, baths 300 and 301 K = -1.3293e-03 1/K
uniform Si, one face +/-10 K: false ratio = 0.95758
uniform Si, 1 + beta*10 K = 0.95667
tuned layers: fractions 0.2, 0.3, 0.5; exponents -0.9, 1.6, 0
tuned, fixed mean: R-1 at 6 K = 1.147e-07, 12 K = 9.177e-07
tuned, fixed mean: growth on doubling = 8.000
tuned, fixed cold: growth on doubling = 3.994
two-level: E = 25 meV, rates 1:4, x = 0.9670
two-level: c = 1.7192e-03 1/K, R-1 at 1 K = 1.7207e-03
sharp step: R at 10 K = 0.66667, 0.001 K = 0.66667
step of width 1 K: c = -0.11111 1/K
its R at 100, 1, 0.01 K = 0.66987, 0.89906, 0.99889
interface 5e-09 m^2 K/W: c changes -0.01 %
solder 5e-07 m^2 K/W per end: c = -4.506e-04 1/K
solder: c changes -66.2 %
phonon path 1 um: Si resistance +1.33 %, c +0.032 %
Si exponent lower by 0.1: c changes +6.3 %
side loss/through heat, vacuum: 1.7e-05
side loss/through heat, air: 1.5e-03
radiation/conduction inside Si: 4.8e-05
\end{verbatim}
